# Gate-stack lifetime under constant and full-wave rectified sine stress

## Problem

A high-k gate stack is stressed at constant gate voltage \(V\) until it breaks down. Over the voltage range of interest, its characteristic life, by which 63.2% of specimens have failed, follows the power law

\[
\eta(V)=\eta_p\left(\frac{V}{V_p}\right)^{-n},\qquad n=44 ,
\]

where \(\eta_p\) is the characteristic life at the voltage \(V_p\). A second set of identical specimens receives the full-wave rectified sine

\[
V(t)=V_p\,|\sin\omega t| .
\]

The peak voltage, polarity, temperature and area are the same in both experiments. Damage is quasi-static: its rate at any instant is the rate that a constant voltage of the same value would produce. Damage adds linearly and does not recover. By what factor \(R\) does the life under the rectified sine exceed the life under constant stress?

For numbers, take \(V_p=2.0\) V, \(\eta_p=1000\) s and a sine of 1000 Hz before rectification. The failure times under constant stress have a Weibull distribution of slope \(\beta=1.2\).

## A tempting solution

An alternating voltage is often described by its rms value. Since the average of \(\sin^2\) is \(1/2\),

\[
V_{\rm rms}=\frac{V_p}{\sqrt2}=1.414\ \text{V}.
\]

Putting this voltage into the power law gives

\[
\frac{\eta(V_{\rm rms})}{\eta_p}=\left(\frac{1}{\sqrt2}\right)^{-44}=2^{22}\approx4.2\times10^{6}.
\]

A life of 1000 s would become about \(4.2\times10^{9}\) s, which is more than a century.

## Where it fails

The power law has been used correctly, but at the wrong voltage. The rms value is the constant voltage that has the same average of \(V^2\). It suits a process whose rate is proportional to \(V^2\), such as heating in a fixed resistor. Here the damage rate is \(1/\eta(V)\), which is proportional to \(V^{44}\). The quantity to be preserved is therefore the average of \(V^{44}\).

The direction of the error can be found without evaluating that average. Write \(s=|\sin\omega t|\), and let angle brackets denote the average over a period. For \(n>2\) the function \(x^{n/2}\) is convex, so Jensen's inequality with \(x=s^2\) gives

\[
\langle s^n\rangle=\langle (s^2)^{n/2}\rangle\ \ge\ \langle s^2\rangle^{n/2}.
\]

The left side is the true average damage rate in units of \(1/\eta_p\), and the right side is the rate assigned by the rms voltage. The rms method underestimates the damage and overestimates the life. The two sides agree at \(n=2\), where both equal \(1/2\).

## Correct solution

### From damage to lifetime

Let \(D\) be the accumulated damage, with \(D(0)=0\) and

\[
\frac{dD}{dt}=\frac{1}{\eta(V(t))}.
\]

A specimen breaks when \(D\) reaches its own threshold \(X\), which is assumed not to depend on the waveform. At constant \(V_p\), \(D=t/\eta_p\), so the specimen breaks at

\[
t_{\rm dc}=X\eta_p .
\]

The scatter of failure times comes from the scatter of thresholds. The choice \(P(X<x)=1-\exp(-x^\beta)\) gives the failure probability \(1-\exp[-(t/\eta_p)^\beta]\), which is the stated Weibull law.

Under the rectified sine,

\[
D(t)=\frac{1}{\eta_p}\int_0^t|\sin\omega t'|^n\,dt' .
\]

The period of the rectified wave is \(T_r=\pi/\omega\), half that of the original sine. Define the average

\[
a_n=\frac1\pi\int_0^\pi\sin^n\theta\,d\theta .
\]

Each full period adds damage \(a_nT_r/\eta_p\). The wave starts at a zero and is symmetric about its peak, so each half period adds half of this amount. At every multiple of \(T_r/2\), the damage therefore lies on the straight line \(a_nt/\eta_p\).

Between two neighbouring multiples, both \(D(t)\) and the line rise from the same lower value to the same upper value. They must reach the level \(X\) within the same half period. The line reaches it at \(X\eta_p/a_n\), so

\[
\left|t_{\rm ac}-\frac{X\eta_p}{a_n}\right|\le\frac{T_r}{2}.
\]

Division by \(t_{\rm dc}=X\eta_p\) gives

\[
\left|\frac{t_{\rm ac}}{t_{\rm dc}}-\frac1{a_n}\right|\le\frac{T_r}{2t_{\rm dc}} .
\]

When the life is much longer than a period, the right side is negligible and

\[
R=\frac{1}{a_n}.
\]

The threshold has cancelled. Every specimen's life is stretched by the same factor, and so is every failure percentile. The Weibull slope is unchanged.

This step was tested by adding up damage through the cycles for a deliberately short constant-stress life of 200 rectified periods. At failure fractions of 1, 10, 50, 63.2 and 90%, the breakdown time differed from \(X\eta_p/a_n\) by at most 0.357 period on a time grid of 0.0025 period (0.355 period when the crossing time is resolved exactly), within the bound of half a period.

### The average of the 44th power

Let \(J_n=\int_0^\pi\sin^n\theta\,d\theta\), with \(n\ge2\). Write \(\sin^n\theta=\sin^{n-1}\theta\,\sin\theta\) and integrate by parts:

\[
J_n=\left[-\cos\theta\,\sin^{n-1}\theta\right]_0^\pi+(n-1)\int_0^\pi\sin^{n-2}\theta\cos^2\theta\,d\theta .
\]

The bracket vanishes because \(\sin\theta=0\) at both ends. Replacing \(\cos^2\theta\) by \(1-\sin^2\theta\) gives

\[
J_n=(n-1)(J_{n-2}-J_n),
\qquad\text{so}\qquad
J_n=\frac{n-1}{n}J_{n-2}.
\]

Division by \(\pi\) gives the same recurrence for \(a_n\), with \(a_0=1\). For \(n=2m\),

\[
a_{2m}=\prod_{k=1}^{m}\frac{2k-1}{2k}.
\]

Multiply numerator and denominator by \(\prod_{k=1}^m2k=2^mm!\). The numerator becomes the product of all integers up to \(2m\), and the denominator becomes \((2^mm!)^2\):

\[
a_{2m}=\frac{(2m)!}{4^m(m!)^2}=\frac{1}{4^m}\binom{2m}{m}.
\]

With \(m=22\),

\[
a_{44}=\frac{2104098963720}{17592186044416}=0.119604,
\qquad
\boxed{R=\frac1{a_{44}}=8.36\approx8.4}
\]

### A check by hand

Large binomials are easy to mistype, so a bound from small numbers is useful. Let \(W_n=\int_0^{\pi/2}\sin^n\theta\,d\theta\). By symmetry \(J_n=2W_n\), hence \(R=\pi/(2W_n)\). The integration by parts also holds on this range, since \(\cos\theta\) vanishes at the upper end, and gives \(nW_n=(n-1)W_{n-2}\). Multiplying by \(W_{n-1}\),

\[
nW_nW_{n-1}=(n-1)W_{n-1}W_{n-2}.
\]

The product \(nW_nW_{n-1}\) thus has the same value for every \(n\ge1\). At \(n=1\) it is \(W_1W_0=\pi/2\), so \(W_nW_{n-1}=\pi/(2n)\).

Since \(0<\sin\theta<1\) inside the range, \(W_n\) decreases as \(n\) grows. Therefore

\[
W_n^2<W_nW_{n-1}=\frac{\pi}{2n},
\qquad
W_n^2>W_{n+1}W_n=\frac{\pi}{2(n+1)} .
\]

Substitution into \(R=\pi/(2W_n)\) reverses the inequalities:

\[
\sqrt{\frac{\pi n}{2}}<R<\sqrt{\frac{\pi(n+1)}{2}} .
\]

For \(n=44\) the bounds are 8.31 and 8.41. They exclude the rms answer at once.

## Why the factor is so modest

Measure the phase \(\varphi\) from a peak, so that \(s=\cos\varphi\). For small \(\varphi\),

\[
n\ln\cos\varphi=-\frac{n\varphi^2}{2}-\frac{n\varphi^4}{12}-\cdots .
\]

To leading order the damage rate is a Gaussian in phase, with standard deviation \(1/\sqrt n\approx0.15\) rad. For large \(n\) the limits of integration may be moved to infinity, and

\[
a_n\approx\frac1\pi\int_{-\infty}^{\infty}e^{-n\varphi^2/2}\,d\varphi=\sqrt{\frac{2}{\pi n}} .
\]

The quartic term multiplies this by \(1-n\langle\varphi^4\rangle_G/12\) to first order, where the subscript denotes the Gaussian average. Since \(\langle\varphi^4\rangle_G=3/n^2\), the factor is \(1-1/(4n)\). Taking the reciprocal to the same order,

\[
R\approx\sqrt{\frac{\pi n}{2}}\left(1+\frac1{4n}\right),
\]

which gives 8.36 for \(n=44\).

With \(\eta_p\) held fixed, the life grows as \(\sqrt n\) for large \(n\), whereas the rms estimate grows as \(2^{n/2}\). A steeper law makes low voltages more harmless, but the wave still returns to its full peak in every period. A steeper law merely narrows the part of each period that counts.

In the example, the voltage is above 90% of its peak for 28.7% of the time, and 99.8% of the damage is done there. The rms voltage lies below this range.

The constant voltage that really gives the same life follows from \(\eta(V_{\rm eq})=R\eta_p\):

\[
V_{\rm eq}=V_pR^{-1/n}=1.906\ \text{V}.
\]

It is less than 5% below the peak.

A half-wave rectified sine is a useful second case. Every other hump is replaced by zero voltage, so the average damage rate is halved and the factor doubles to about 16.7. This assumes that nothing recovers during the gaps.

## The numbers for the example

The characteristic life rises from 1000 s to \(8.36\times1000\ \text{s}\approx8.4\times10^3\) s, or 2.3 h. For 1% failures the threshold is

\[
X=(-\ln0.99)^{1/1.2}=0.0216,
\]

so the life rises from 21.6 s to 181 s. The rectified period is 0.50 ms. Even for these early failures, the bound \(T_r/(2t_{\rm dc})\) on the error of the ratio is about \(1.2\times10^{-5}\).

## What the answer depends on

**The voltage law.** With \(\eta_p\) held fixed, exponents of 40 and 48 give \(R=7.98\) and \(8.73\). An exponential law with the same logarithmic slope at the peak, \(\eta=\eta_p\exp[n(1-V/V_p)]\), gives 8.29. The change is small because \(1-\cos\varphi\approx\varphi^2/2\) produces the same Gaussian near the peak.

**The damage rule.** A different rule assigns the Weibull hazard according to elapsed time and present voltage. The cumulative hazard is then

\[
H(t)=\int_0^t\frac{\beta u^{\beta-1}}{\eta(V(u))^\beta}\,du
\approx a_{n\beta}\left(\frac{t}{\eta_p}\right)^\beta ,
\]

because \(u^{\beta-1}\) hardly changes during one cycle, except in the first few, which contribute little when the life spans many cycles. Constant stress gives \((t/\eta_p)^\beta\). Equating the two hazards at failure gives \(R=a_{n\beta}^{-1/\beta}=6.33\) for \(\beta=1.2\). These two rules coincide at \(\beta=1\). For any \(\beta\), however, linear accumulation of damage at a rate set only by the present voltage is a physical assumption that the constant-voltage data alone do not establish.

**Real gate stacks.** The example is meant to resemble accelerated stress of a high-k/metal-gate logic transistor, with rough values: an equivalent oxide thickness of 1.2 nm, an area of 1 µm² and a temperature of 398 K. The quotient of peak voltage and equivalent thickness is 16.7 MV/cm, far above normal operation. It is a nominal SiO₂-equivalent field, not the field inside the high-k layer. If the whole voltage dropped across a charge-free dielectric, an SiO₂ interfacial layer would carry this field, which exceeds the breakdown field usually quoted for thick SiO₂, while a high-k layer of relative permittivity near 20 would carry about 3 MV/cm. The voltage across the dielectric also differs from the gate voltage, because of the work-function difference and the band bending in the silicon. One assumption that may fail in such stacks is the absence of charge trapping and recovery. If trapping made the effective voltage under constant stress 20 mV higher than the effective peak of the rectified wave, \(R\) would be about 13 (12.95 to 13.08, depending on whether the constant voltage is raised or the wave is scaled or shifted down); if 20 mV lower, 5.4. The 20 mV is an assumed size, but it shows how strongly an exponent of 44 magnifies a 1% voltage difference.

The same sensitivity applies to the measurement. A peak-voltage error of 2.2 mV changes the life by a factor of 1.05. With an assumed activation energy of 0.6 eV, a temperature 1 K higher shortens it by 4.3%. By comparison, an assumed leakage of 1 µA at the peak, varying as the sixth power of voltage, drops 0.1 mV there across 100 Ω and changes \(R\) by about 0.01%.

If the sine is not rectified, the gate also sees the opposite polarity, which may have a different life law. The result above then no longer applies without data for that polarity. The remaining values are listed in the numerical output.

## Computed results

```
voltage exponent n: 44
binomial(44,22): 2104098963720
4^22: 17592186044416
average of |sin|^44, closed form: 0.119604
average of |sin|^44, quadrature: 0.119604
life ratio R: 8.3609
lower and upper hand bounds on R: 8.3135, 8.4075
large-exponent estimate of R: 8.3608
cycle-stepping test, constant life: 200 rectified periods
largest life deviation in that test: 0.357 periods
peak voltage: 2.00 V
equivalent oxide thickness: 1.20 nm
peak voltage / equivalent thickness: 16.7 MV/cm
gate area: 1.0 um^2
temperature: 398.15 K
sine frequency before rectification: 1000 Hz
rectified period: 0.50 ms
Weibull slope: 1.2
characteristic life, constant stress: 1000 s
characteristic life, rectified sine: 8361 s
characteristic life, rectified sine: 2.32 h
1% damage threshold X: 0.02163
1% life, constant stress: 21.63 s
1% life, rectified sine: 180.9 s
equivalent constant voltage: 1.9058 V
life at equivalent constant voltage: 8361 s
rms voltage: 1.4142 V
false life ratio from rms voltage: 4.194e+06
time share above 90% of peak: 28.7 %
damage share above 90% of peak: 99.8 %
R for exponential voltage law: 8.2897
R for clock-time hazard rule: 6.3269
R for n = 40 and n = 48: 7.976, 8.729
assumed trapping shift: 20 mV
R if constant stress is effectively higher: 12.95
R if constant stress is effectively lower: 5.37
peak-voltage error that changes life by 5%: 2.22 mV
assumed activation energy: 0.60 eV
life change for 1 K rise: -4.29 %
assumed leakage density at peak: 100 A/cm^2
leakage current at peak: 1.00 uA
assumed leakage voltage exponent: 6
assumed series resistance: 100 ohm
series voltage drop at peak: 0.100 mV
change of R from series drop: -0.011 %
assumed thermal resistance: 10000 K/W
self-heating at constant peak voltage: 0.020 K
life change from self-heating: -0.088 %
RC phase lag at sine frequency: 1.81e-08 rad
```
